# Evanescent-mode effects of an attractive point scatterer in a two-subband wire

**Q:** An electron travels in the lowest subband of a wire, with too little energy to enter the second. The second mode then carries no current away. Why not drop it?

**A:** It carries no current, but it can have a large amplitude at the scatterer, and the scatterer can turn that amplitude back into the first mode. Whether this matters has to be calculated.

Let the wire run along $x$, uniform apart from one scatterer. Its confinement gives real, orthonormal transverse modes $\chi_n(y)$ with threshold energies $E_n$. The scatterer is $\gamma\,\delta(x)\,\delta(y-y_0)$, attractive when $\gamma<0$. Write $\psi(x,y)=\sum_n c_n(x)\chi_n(y)$, insert it in the Schrödinger equation, multiply by $\chi_n(y)$ and integrate over $y$:

$$-\frac{\hbar^2}{2m}c_n''+E_nc_n+\gamma\,\delta(x)\,\chi_n(y_0)\sum_m\chi_m(y_0)c_m=E\,c_n .$$

Multiplying by $-2m/\hbar^2$ and rearranging gives

$$c_n''+\frac{2m}{\hbar^2}(E-E_n)c_n=\delta(x)\sum_m u_{nm}c_m,\qquad u_{nm}=\frac{2m\gamma}{\hbar^2}\chi_n(y_0)\chi_m(y_0).$$

The couplings $u_{nm}$ are inverse lengths. For now I keep two modes and assume that neither $\chi_1$ nor $\chi_2$ vanishes at $y_0$.

**Q:** How do you handle the delta function?

**A:** Each $c_n$ must be continuous at $x=0$, since a jump in $c_n$ would put a derivative of a delta function into $c_n''$, and nothing on the right could balance it. Integrating from just left to just right of zero, the term with $E-E_n$ vanishes with the interval, which leaves

$$c_n'(0^+)-c_n'(0^-)=\sum_m u_{nm}c_m(0).$$

For $E_1<E<E_2$ define

$$k=\frac{\sqrt{2m(E-E_1)}}{\hbar},\qquad \kappa=\frac{\sqrt{2m(E_2-E)}}{\hbar}.$$

With a wave of unit amplitude coming from the left, the first mode is $e^{ikx}+re^{-ikx}$ on the left and $te^{ikx}$ on the right. The second must not grow away from the scatterer, so it is $b\,e^{-\kappa|x|}$.

Continuity of the first mode gives $1+r=t$. Its slope is $ikt$ on the right and $ik(1-r)=ik(2-t)$ on the left, so the jump is $2ik(t-1)$. The second mode has slope $-\kappa b$ on the right and $+\kappa b$ on the left, a jump of $-2\kappa b$. The two conditions are therefore

$$2ik(t-1)=u_{11}t+u_{12}b,\qquad (2\kappa+u_{22})\,b=-u_{12}t .$$

**Q:** So the closed mode only adds a correction to $u_{11}$?

**A:** Formally, yes. When $2\kappa+u_{22}\neq0$, the second condition gives $b=-u_{12}t/(2\kappa+u_{22})$, and the first becomes $2ik(t-1)=u_{\rm eff}t$ with

$$u_{\rm eff}=u_{11}-\frac{u_{12}^2}{2\kappa+u_{22}} .$$

Collecting the terms in $t$ gives $t\,(2ik-u_{\rm eff})=2ik$. Since $u_{\rm eff}$ is real,

$$t=\frac{2ik}{2ik-u_{\rm eff}},\qquad T=|t|^2=\frac{1}{1+(u_{\rm eff}/2k)^2}.$$

The reflected amplitude is $r=t-1=u_{\rm eff}/(2ik-u_{\rm eff})$, so $|r|^2+T=1$ and current is conserved. The correction need not be small, because its denominator can vanish.

**Q:** You divided by that denominator. You cannot now set it to zero.

**A:** Then return to the undivided condition. If $2\kappa=-u_{22}$, its left side vanishes and it reads $0=-u_{12}t$. Since $u_{12}\neq0$, we have $t=0$: the transmission vanishes completely. The first condition then fixes the closed mode,

$$-2ik=u_{12}b\quad\Rightarrow\quad b=-\frac{2ik}{u_{12}} ,$$

which is finite. As $\kappa>0$, this needs $u_{22}<0$, an attractive scatterer. The energy $E_0$ of the zero follows from $\kappa=|u_{22}|/2$:

$$\varepsilon_0\equiv E_2-E_0=\frac{\hbar^2\kappa^2}{2m}=\frac{\hbar^2u_{22}^2}{8m}.$$

**Q:** What is special about that energy physically?

**A:** Switch off $u_{12}$ for a moment. The second mode alone then obeys $-2\kappa b=u_{22}b$, which has a nonzero solution at just this $\kappa$. So $E_0$ is the energy of the state that the scatterer would bind below the second subband if that subband were isolated. With the coupling restored, this level lies among the travelling states of the first subband.

The cancellation can be read from the first slope condition. Call its right side $S=u_{11}t+u_{12}b$. Then $t=1+S/(2ik)$: the transmitted wave is the incident wave plus a wave emitted by the scatterer. At $E_0$ the closed mode makes $S=-2ik$, and the two waves cancel to the right. To the left, $r=-1$ and the first mode is a standing wave with a node at $x=0$.

**Q:** Must such a zero exist for every attractive strength?

**A:** No. It must lie above $E_1$, or the first mode is closed as well. With $\Delta=E_2-E_1$, the condition $\varepsilon_0<\Delta$ is equivalent to

$$|u_{22}|<2\sqrt{2m\Delta}/\hbar .$$

For a stronger scatterer the isolated level falls below the first threshold and the zero leaves the window. There is also no such zero if the scatterer sits on a node of $\chi_2$, since then $u_{12}=u_{22}=0$ and the modes are uncoupled.

**Q:** Give me a case with numbers.

**A:** Take hard walls a distance $W=30$ nm apart, an effective mass of $0.067$ electron masses (a rough value for GaAs), $y_0=W/4=7.5$ nm and $\gamma=-600$ meV nm². Then $\hbar^2/2m=568.65$ meV nm², and the thresholds are $E_1=6.24$ meV and $E_2=24.94$ meV, so $\Delta=18.71$ meV.

The modes are $\chi_n=\sqrt{2/W}\,\sin(n\pi y/W)$. At $y_0$ this gives $\chi_1^2=1/W$ and $\chi_2^2=2/W$. Hence

$$u_{22}=\frac{-600}{568.65}\times\frac{2}{30}=-0.0703\ {\rm nm^{-1}},\qquad u_{11}=\tfrac12u_{22}=-0.0352\ {\rm nm^{-1}},$$

and $u_{12}=-0.0497$ nm$^{-1}$. The zero has $\kappa=0.03517$ nm$^{-1}$, so

$$\varepsilon_0=568.65\times(0.03517)^2=0.703\ {\rm meV},\qquad E_0=24.24\ {\rm meV}.$$

There $k=0.1779$ nm$^{-1}$, and the closed mode has $|b|=2(0.1779)/0.0497=7.15$, about seven times the incident amplitude. Had we dropped the second mode, the transmission at this energy would have been $0.990$. In this two-mode point model the critical strength is $\gamma=-3094$ meV nm², well beyond the one chosen. The number belongs to the truncation: with 6 and 24 modes the point value falls to about $-1740$ and $-1090$, while a square well of side 6 nm (treated below) still has its zero at $-3500$.

**Q:** I distrust the jump condition. Does the zero survive without a delta function in $x$?

**A:** Replace it by a layer of length $10^{-4}$ nm with the same integrated two-mode coupling, and solve for the even and odd waves inside and outside, with ordinary continuity of value and slope. The transmission minimum then lies $0.7034$ meV below $E_2$, the same as the formula to the digits shown. The interpretation can be tested too: a finite-difference diagonalization of the isolated second subband, with a grid step of 0.1 nm, puts its bound state $0.7034$ meV below $E_2$.

**Q:** Now raise the energy to the second threshold. The closed mode spreads out along the wire, so I would expect it to disturb the transmission even more.

**A:** It does spread, but look at the coupling it produces. Over a common denominator,

$$u_{\rm eff}=\frac{u_{11}(2\kappa+u_{22})-u_{12}^2}{2\kappa+u_{22}}=\frac{2\kappa u_{11}+D}{2\kappa+u_{22}},\qquad D=u_{11}u_{22}-u_{12}^2 .$$

For a point scatterer $u_{nm}$ is a product of a factor for $n$ and a factor for $m$, so $D=0$ and

$$u_{\rm eff}=\frac{2\kappa u_{11}}{2\kappa+u_{22}}\;\longrightarrow\;0\quad\text{as }\kappa\to0 .$$

Thus $T\to1$ at $E_2$. The scatterer has become invisible to the first mode.

**Q:** How can a potential that is still there do nothing?

**A:** Because the total wave vanishes where the potential sits. At $\kappa=0$ the second condition gives $b=-(u_{12}/u_{22})t=-[\chi_1(y_0)/\chi_2(y_0)]\,t$, and therefore

$$\psi(0,y_0)=t\,\chi_1(y_0)+b\,\chi_2(y_0)=0 .$$

In the example $b/t=-1/\sqrt2=-0.707$. At threshold the second mode is constant along $x$. It has zero slope and carries no current, and the state is understood as the limit $\kappa\to0$.

Nothing here used the sign of $\gamma$, so a repulsive point scatterer is also transparent at $E_2$. It has no zero below, because $2\kappa+u_{22}$ is then positive. An attractive scatterer too strong to have a zero in the window is likewise transparent at threshold.

**Q:** The transmission goes from zero to one within 0.7 meV. What does the curve look like?

**A:** Let $\varepsilon=E_2-E$. Then $\kappa^2/k^2=\varepsilon/(\Delta-\varepsilon)$, and for an attractive scatterer $2\kappa/|u_{22}|=\sqrt{\varepsilon/\varepsilon_0}$. Dividing numerator and denominator of $u_{\rm eff}/2k$ by $u_{22}$ and squaring gives

$$T=\frac{1}{1+X},\qquad X=\left(\frac{u_{11}}{u_{22}}\right)^2\frac{\varepsilon}{(\Delta-\varepsilon)\left(1-\sqrt{\varepsilon/\varepsilon_0}\right)^2}.$$

Both results are visible here: $X=0$ at $\varepsilon=0$, and $X$ diverges at $\varepsilon=\varepsilon_0$. As a check at $\varepsilon=1$ meV, $\sqrt{1/0.7034}=1.192$, so

$$X=\frac14\times\frac{1}{17.71\times(0.192)^2}=0.38,\qquad T=0.72 .$$

Near the zero, $1-\sqrt{\varepsilon/\varepsilon_0}\approx-(\varepsilon-\varepsilon_0)/(2\varepsilon_0)$. To leading order this gives

$$T\approx\frac{(E-E_0)^2}{(E-E_0)^2+w^2},\qquad w=2\varepsilon_0\left|\frac{u_{11}}{u_{22}}\right|\sqrt{\frac{\varepsilon_0}{\Delta-\varepsilon_0}} .$$

Here $w=0.703\times\sqrt{0.703/18.00}=0.14$ meV, roughly the distance from the zero at which $T$ has risen to one half. The dip is not quite symmetric: the full formula reaches one half $0.12$ meV above $E_0$ and $0.16$ meV below it. At fixed wire and position, $\varepsilon_0\propto\gamma^2$, so for weak scatterers $w\propto|\gamma|^3$. As $\gamma\to0$ the zero stays complete, but it approaches the threshold and becomes very narrow.

**Q:** And is the peak at threshold symmetric?

**A:** No. Just below threshold, with $\varepsilon\ll\varepsilon_0$, the formula gives

$$1-T\approx\left(\frac{u_{11}}{u_{22}}\right)^2\frac{\varepsilon}{\Delta},$$

linear in the detuning. Above threshold the second mode must be an outgoing wave $e^{ik_2|x|}$ with $k_2=\sqrt{2m(E-E_2)}/\hbar$. This is the earlier form with $\kappa=-ik_2$, so for small $k_2$

$$u_{\rm eff}=\frac{-2ik_2u_{11}}{u_{22}-2ik_2}\approx-2ik_2\frac{u_{11}}{u_{22}},\qquad t\approx\frac{1}{1+k_2u_{11}/(ku_{22})} .$$

The transmission from first mode to first mode is then

$$T_{11}\approx1-\frac{2k_2}{k}\frac{u_{11}}{u_{22}}\approx1-2\,\frac{u_{11}}{u_{22}}\sqrt{\frac{E-E_2}{\Delta}} ,$$

which falls with infinite initial slope.

The loss goes into the second mode. Its amplitude is $b\approx-u_{12}/u_{22}$, and it carries a current $(k_2/k)|b|^2$ to each side, relative to the incident current. Since $u_{12}^2=u_{11}u_{22}$, the two sides together take $2(k_2/k)(u_{11}/u_{22})$, the whole loss to this order.

In the example $T_{11}$ has dropped to $0.99$ at $0.18$ meV below threshold, but at $0.0019$ meV above it. The upper figure agrees with the square-root law, $(0.01)^2\times18.71=0.0019$ meV. The lower one lies outside the linear regime, because $\sqrt{\varepsilon/\varepsilon_0}$ is already about one half.

**Q:** With the second mode dropped, what would the transmission at $E_2$ be?

**A:** It would be $0.991$. The second mode therefore raises an already high value by one percent. For this weak scatterer the conspicuous feature is the dip, and the threshold result says that the recovery from it is complete.

**Q:** Your argument rested on $D=0$. A real scatterer has a width.

**A:** Then the threshold statement changes. For a thin sheet $\delta(x)v(y)$ the derivation is the same, with $u_{nm}=(2m/\hbar^2)\int\chi_nv\chi_m\,dy$. If $v\le0$ over a finite width, the Cauchy–Schwarz inequality gives $D>0$, because $\chi_1$ and $\chi_2$ are not proportional there. At threshold $u_{\rm eff}=D/u_{22}\neq0$, so $T<1$. Perfect transmission moves to the point where $2\kappa u_{11}+D=0$, that is

$$\kappa_p=\frac{D}{2|u_{11}|},\qquad \frac{|u_{22}|}{2}-\kappa_p=\frac{|u_{11}||u_{22}|-D}{2|u_{11}|}=\frac{u_{12}^2}{2|u_{11}|}>0 .$$

For $u_{12}\neq0$ it therefore lies between the zero and the threshold. For a sheet 6 nm wide with the same integrated strength, the two-mode shift is only $0.0006$ meV and $T(E_2)=0.99999$. Including the higher modes raises the shift to about $0.0009$ meV, which is still tiny.

**Q:** You have also ignored the third mode and all those above it.

**A:** For a point scatterer they can be included. Let $g=2m\gamma/\hbar^2$, and let $F=\sum_n\chi_n(y_0)c_n(0)$ be the total wave at the scatterer. Each closed mode obeys $-2\kappa_nc_n(0)=g\chi_n(y_0)F$. Solving for $c_n(0)$ and inserting it in the definition of $F$ gives

$$F=\chi_1(y_0)\,t-F\,\Sigma,\qquad \Sigma=\sum_{n\ge2}\frac{u_{nn}}{2\kappa_n},$$

so $(1+\Sigma)F=\chi_1(y_0)\,t$. The slope condition of the first mode, $2ik(t-1)=g\chi_1(y_0)F$, then has the old form with

$$u_{\rm eff}=\frac{u_{11}}{1+\Sigma} .$$

At $E_2$ the term $u_{22}/2\kappa_2$ diverges, so $u_{\rm eff}\to0$: transparency at threshold survives for any finite number of modes. The zero moves to $1+\Sigma=0$. In the example its depth below $E_2$ becomes $1.02$, $1.30$ and $1.82$ meV for 6, 12 and 24 modes.

**Q:** Those numbers are not converging.

**A:** They cannot converge. For large $n$ in the hard-wall wire $\kappa_n\approx n\pi/W$, and the terms of $\Sigma$ are about $(g/\pi)\sin^2(n\pi y_0/W)/n$, whose sum grows logarithmically. For an attractive delta of fixed strength, the zero therefore keeps sinking as modes are added, until it passes below $E_1$, while at any fixed energy $u_{\rm eff}=u_{11}/(1+\Sigma)$ tends to zero and the scattering disappears. The two-mode formula belongs to a truncated model, and a real scatterer has a size that ends the sum.

So take a square well of side 6 nm and depth $600/36=16.7$ meV, which has the same integrated strength. With two modes its zero lies $0.46$ meV below $E_2$, and with 30 modes $0.50$ meV. Against this last value the point formula's $0.70$ meV is about 40 percent too large.

Part of the two-mode reduction comes from the transverse width. Averaging $\sin^2(2\pi y/W)$ over the well multiplies $u_{22}$ by

$$\frac12\left[1+\frac{\sin(1.257)}{1.257}\right]=0.88,$$

which lowers the depth to $0.703\times0.88^2=0.54$ meV. The further fall to $0.46$ meV is due to the length along $x$, the one remaining difference.

**Q:** Does the perfect peak survive in this well?

**A:** Nearly. The largest transmission found between the zero and the threshold is $0.99996$, and it occurs at the threshold itself. The point of unit transmission that the thin sheet has just below $E_2$ was not found for the well. I have not derived where it goes when the scatterer has length.

**Q:** Could one see the dip in a real GaAs wire?

**A:** I can answer only for the effect of temperature within this model. At small bias the conductance is the total transmission averaged over the thermal window, in units of $2e^2/h$. With the Fermi level at $E_0$, the two-mode point model gives

| Temperature | $k_BT$ | Conductance ($2e^2/h$) |
|---|---|---|
| 0.1 K | 0.009 meV | 0.01 |
| 1 K | 0.086 meV | 0.36 |
| 4.2 K | 0.36 meV | 0.78 |

The scale is set by $w=0.14$ meV. For $k_BT\ll w$ the average of $(E-E_0)^2$ is $\pi^2(k_BT)^2/3$, so the conductance is about $(\pi^2/3)(k_BT/w)^2$, or $0.013$ at 0.1 K. With the Fermi level at $E_2$ the averages lie between $1.01$ and $1.06$. They include current in the second subband, so they do not measure $T_{11}$. To a lesser extent this also holds for the 4.2 K entry in the table, where electrons arriving in the second subband contribute about $0.04$.

The mass is appropriate to GaAs, but the subband spacing of 19 meV is large for a wire defined by gates, where a few meV is a rough typical size. At fixed $\gamma$ and $y_0/W$, the energies $\Delta$, $\varepsilon_0$ and $w$ all scale as $1/W^2$. Doubling the width brings the spacing to 4.7 meV, the depth of the zero to $0.18$ meV and $w$ to $0.035$ meV, so the same visibility needs a temperature four times lower. Nonparabolic bands, with a rough gap of 1.5 eV, lower $E_2$ by about $0.4$ meV. This is comparable with $\varepsilon_0$, so the absolute position of the dip is less certain than its distance from the threshold.

The leads must also be uniform over more than the reach of the closed mode. Where $T$ has recovered to $0.99$ below threshold, the decay length $1/\kappa$ is 56 nm, and it diverges at $E_2$. Disorder within that distance, soft confinement and electron interactions are outside this model, and I have not estimated their effect. Interactions deserve particular care, since an attractive scatterer can also bind electrons below $E_1$, and their charge would change the potential. The main computed values are in the numerical output below.

## Values computed for the example and the checks

```
mass ratio m/m0 (rough GaAs value): 0.067
wire width: 30.0 nm; scatterer at y0 = 7.5 nm
strength gamma: -600 meV nm^2
hbar^2/(2m): 568.65 meV nm^2
E1: 6.2360 meV; E2: 24.9440 meV
u11: -0.03517; u12: -0.04974; u22: -0.07034 1/nm
kappa2 at the zero: 0.03517 1/nm
E2 - E0: 0.7034 meV; zero E0: 24.2405 meV
same depth by finite differences: 0.7034 meV
same depth from thin-layer minimum: 0.7034 meV
k1 at E0: 0.17794; k1 at E2: 0.18138 1/nm
|c2(0)| at E0: 7.1548 (incoming amplitude 1)
c2(0)/c1(0) at E2: -0.70711
T with first mode alone, at E0: 0.9903
T with first mode alone, at E2: 0.9907
T with both modes, at E0: 1.6e-29
T with both modes, at E2: 1.000000
T at E2 - 10.00 meV: 0.9639
T at E2 - 3.00 meV: 0.9596
T at E2 - 1.00 meV: 0.7238
T at E2 - 0.50 meV: 0.7819
T at E2 - 0.20 meV: 0.9878
T at E2 - 0.05 meV: 0.9988
T11 at E2 + 0.05 meV: 0.9534
T11 at E2 + 1.00 meV: 0.9105
T11 = 0.99 below threshold by: 0.18136 meV
T11 = 0.99 above threshold by: 0.001910 meV
decay length 1/kappa2 there (below): 56.0 nm
critical gamma (E0 = E1): -3094.3 meV nm^2
sheet 6 nm wide, 2 modes: T(E2) = 0.99999
  its T = 1 lies below E2 by: 0.000639 meV
point scatterer, 6 modes, E2 - E0: 1.0201 meV
point scatterer, 12 modes, E2 - E0: 1.2953 meV
point scatterer, 24 modes, E2 - E0: 1.8247 meV
square well side: 6.0 nm
square well depth: 16.67 meV
well, 2 modes: zero below E2 by 0.4554 meV
  largest T above the zero: 0.999960
  found below E2 by 0.000000 meV; T(E2) = 0.999960
well, 30 modes: zero below E2 by 0.5037 meV
  largest T above the zero: 0.999960
  found below E2 by 0.000000 meV; T(E2) = 0.999960
0.1 K: kT = 0.0086 meV
  G at mu=E0: 0.0121; at mu=E2: 1.0079 (2e^2/h)
1.0 K: kT = 0.0862 meV
  G at mu=E0: 0.3587; at mu=E2: 1.0565 (2e^2/h)
4.2 K: kT = 0.3619 meV
  G at mu=E0: 0.7788; at mu=E2: 1.0567 (2e^2/h)
rough band gap used: 1500 meV
nonparabolic shift of E2, about: 0.41 meV
```
